# The Kleinman-Bylander Force and the Cancellation of k: a numerical check

```python
"""
Kleinman-Bylander (KB) force in a plane-wave basis, Hartree atomic units.

Result under test, for an atom at R with projectors beta_i and real strengths D_i:
    P_i = sum_G c(G) exp(i q.R) conj(beta_i(q)),   q = k + G
    F   = -2 sum w f D_i Re[conj(P_i) dP_i/dR]
        =  2 sum w f D_i Im[conj(P_i) sum_G G c(G) exp(i q.R) conj(beta_i(q))]
The derivative dP/dR carries i(k+G), but the k part drops out of the force.
c: plane-wave coefficients, w: k-point weight, f: occupation of a band.
Model: two unlike atoms A, B in a cubic cell, independent electrons,
local wells -U exp(-r^2/2), nonlocal parts dV_l(r) = A_l exp(-r^2/2),
reference functions R_l(r) proportional to r^l exp(-r^2/2), beta = dV_l R_l Y_lm.
"""
import numpy as np
from scipy import constants
from scipy.special import spherical_jn

HARTREE_EV = constants.value("Hartree energy in eV")
BOHR_ANGSTROM = constants.value("Bohr radius") * 1e10

CELL = 7.0
VOLUME = CELL**3
CUTOFF = 5.0
POSITIONS = np.array([[0.5, 0.7, 0.4], [2.3, 1.9, 1.6]])
LOCAL_DEPTH = np.array([4.0, 3.0])
NONLOCAL_AMPLITUDE = np.array([[1.0, 0.8], [-0.5, 0.5]])   # [atom, l]
K_FRACTIONS = np.array([[0.25, 0.10, -0.15], [-0.30, 0.20, 0.40]])
K_POINTS = K_FRACTIONS * 2 * np.pi / CELL
K_WEIGHTS = np.array([0.5, 0.5])
OCCUPATION = 2.0
BANDS = 2
L_OF_PROJECTOR = np.array([0, 1, 1, 1])                    # s, px, py, pz
STEP = 0.005                                             # finite differences

nodes, node_weights = np.polynomial.legendre.leggauss(80)
RADII = 4.0 * (nodes + 1.0)
RADIAL_WEIGHTS = 4.0 * node_weights


def reference_radial(l, r):
    norm = [2 / np.pi**0.25, np.sqrt(8 / (3 * np.sqrt(np.pi)))][l]
    return norm * r**l * np.exp(-r**2 / 2)


def delta_v(atom, l, r):
    return NONLOCAL_AMPLITUDE[atom, l] * np.exp(-r**2 / 2)


def strengths(atom):
    values = [1 / np.sum(RADIAL_WEIGHTS * RADII**2 * delta_v(atom, l, RADII)
                         * reference_radial(l, RADII)**2) for l in (0, 1)]
    return np.array(values)[L_OF_PROJECTOR]


def real_harmonics(vectors):
    length = np.linalg.norm(vectors, axis=1)
    unit = vectors / np.maximum(length, 1e-12)[:, None]
    s_part = np.full((1, len(vectors)), 1 / np.sqrt(4 * np.pi))
    return np.vstack([s_part, np.sqrt(3 / (4 * np.pi)) * unit.T]), length


def form_factors(atom, q):
    """Plane-wave components of the four projectors centred at the origin."""
    harmonics, length = real_harmonics(q)
    radial = []
    for l in (0, 1):
        integrand = (RADIAL_WEIGHTS * RADII**2 * delta_v(atom, l, RADII)
                     * reference_radial(l, RADII))
        bessel = spherical_jn(l, np.outer(RADII, length))
        radial.append(4 * np.pi / np.sqrt(VOLUME) * (-1j)**l * (integrand @ bessel))
    return harmonics * np.array(radial)[L_OF_PROJECTOR]


def plane_waves(k):
    n = np.arange(-6, 7)
    integers = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    g = integers * 2 * np.pi / CELL
    return g[np.sum((g + k)**2, axis=1) / 2 < CUTOFF]


def centred_projectors(atom, position, q):
    return form_factors(atom, q) * np.exp(-1j * q @ position)


def nonlocal_matrix(atom, position, q):
    b = centred_projectors(atom, position, q)
    return b.T @ (strengths(atom)[:, None] * b.conj())


def local_matrix(atom, position, g):
    difference = g[:, None, :] - g[None, :, :]
    size = np.exp(-np.sum(difference**2, axis=2) / 2)
    size = -LOCAL_DEPTH[atom] * (2 * np.pi)**1.5 / VOLUME * size
    return size * np.exp(-1j * difference @ position)


def solve(positions, k):
    """Lowest eigenstates; the G=0 coefficient is made real and positive."""
    g = plane_waves(k)
    q = g + k
    v_nonlocal = sum(nonlocal_matrix(a, positions[a], q) for a in (0, 1))
    h = np.diag(np.sum(q**2, axis=1) / 2) + v_nonlocal
    h = h + sum(local_matrix(a, positions[a], g) for a in (0, 1))
    energies, vectors = np.linalg.eigh(h)
    c = vectors[:, :BANDS]
    zero = np.argmin(np.sum(g**2, axis=1))
    c = c * np.exp(-1j * np.angle(c[zero]))
    e_nonlocal = np.sum(c.conj() * (v_nonlocal @ c)).real
    return g, q, energies, c, e_nonlocal


def relaxed_energies(positions):
    """Band energy and nonlocal energy after a new diagonalization."""
    total = np.zeros(2)
    for k, w in zip(K_POINTS, K_WEIGHTS):
        _, _, energies, _, e_nonlocal = solve(positions, k)
        total += w * OCCUPATION * np.array([energies[:BANDS].sum(), e_nonlocal])
    return total


def derivative(function):
    """Four-point central derivative at zero displacement."""
    near = function(STEP) - function(-STEP)
    far = function(2 * STEP) - function(-2 * STEP)
    return (8 * near - far) / (12 * STEP)


def matrix_force(matrix, g, c):
    """Force from a potential matrix whose phase is exp(-i(G-G').R)."""
    vc = matrix @ c
    return np.array([-2 * np.sum((g[:, [j]] * c).conj() * vc).imag for j in range(3)])


axis = np.linspace(-5.4, 5.4, 25)
SPACING = axis[1] - axis[0]
BOX = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T


def projector_values(atom, vectors):
    harmonics, r = real_harmonics(vectors)
    radial = np.array([delta_v(atom, l, r) * reference_radial(l, r) for l in (0, 1)])
    return harmonics * radial[L_OF_PROJECTOR]


def wave_on_points(points, q, c):
    return np.exp(1j * points @ q.T) @ c / np.sqrt(VOLUME)


def quadrature_projection(atom, position, points, psi):
    return projector_values(atom, points - position) @ psi * SPACING**3


# Defining property of the separable form: D <beta_i|phi_j> = delta_ij.
harmonics, box_radius = real_harmonics(BOX)
references = harmonics * np.array(
    [reference_radial(l, box_radius) for l in (0, 1)])[L_OF_PROJECTOR]
for atom in (0, 1):
    overlap = projector_values(atom, BOX) @ references.T * SPACING**3
    assert np.allclose(strengths(atom)[:, None] * overlap, np.eye(4), atol=1e-9)

force_full = np.zeros((2, 3))       # derivative with i(k+G)
force_g = np.zeros((2, 3))          # real expression with G only
force_matrix = np.zeros((2, 3))     # double sum over G and G'
force_quadrature = np.zeros((2, 3)) # real-space finite difference, fixed c
force_no_k = np.zeros((2, 3))       # k wrongly removed from the form factor
force_local = np.zeros((2, 3))
energy_nonlocal = 0.0
error_projection = error_derivative = error_image = 0.0
miss_without_k = 0.0
gaps, basis_sizes = [], []
example = None
unit_vectors = np.eye(3)

for ik, (k, w) in enumerate(zip(K_POINTS, K_WEIGHTS)):
    g, q, energies, c, e_nonlocal = solve(POSITIONS, k)
    gaps.append(energies[BANDS] - energies[BANDS - 1])
    basis_sizes.append(len(g))
    factor = w * OCCUPATION
    energy_nonlocal += factor * e_nonlocal
    for atom in (0, 1):
        position = POSITIONS[atom]
        d = strengths(atom)[:, None]
        b = centred_projectors(atom, position, q).conj()
        b_no_k = centred_projectors(atom, position, g).conj()
        p = b @ c
        p_no_k = b_no_k @ c
        points = position + BOX
        psi = wave_on_points(points, q, c)
        p_direct = quadrature_projection(atom, position, points, psi)
        error_projection = max(error_projection, np.abs(p - p_direct).max())

        shift = np.array([CELL, 0.0, 0.0])
        psi_image = wave_on_points(points + shift, q, c)
        p_image = quadrature_projection(atom, position + shift, points + shift, psi_image)
        error_image = max(error_image, np.abs(p_image - np.exp(1j * k @ shift) * p).max())

        for j in range(3):
            def moved(s):
                return quadrature_projection(
                    atom, position + s * unit_vectors[j], points, psi)
            dp_full = (b * (1j * q[:, j])) @ c
            weighted_g = (b * g[:, j]) @ c
            dp_direct = derivative(moved)
            error_derivative = max(error_derivative, np.abs(dp_full - dp_direct).max())
            miss_without_k = max(miss_without_k,
                                 np.abs(1j * weighted_g - dp_direct).max())
            force_full[atom, j] -= 2 * factor * np.sum(d * (p.conj() * dp_full).real)
            force_g[atom, j] += 2 * factor * np.sum(d * (p.conj() * weighted_g).imag)
            force_quadrature[atom, j] -= factor * derivative(
                lambda s: np.sum(d * np.abs(moved(s))**2))
            wrong = (b_no_k * g[:, j]) @ c
            force_no_k[atom, j] += 2 * factor * np.sum(d * (p_no_k.conj() * wrong).imag)
            if ik == 0 and atom == 1 and j == 0:
                example = (p[0, 0], dp_full[0, 0], 1j * weighted_g[0, 0], k[0])
        force_matrix[atom] += factor * matrix_force(
            nonlocal_matrix(atom, position, q), g, c)
        force_local[atom] += factor * matrix_force(
            local_matrix(atom, position, g), g, c)

relaxed_derivative = np.zeros((2, 3, 2))
for atom in (0, 1):
    for j in range(3):
        def displaced(s):
            positions = POSITIONS.copy()
            positions[atom, j] += s
            return relaxed_energies(positions)
        relaxed_derivative[atom, j] = -derivative(displaced)
force_band = relaxed_derivative[:, :, 0]
force_relaxed_nonlocal = relaxed_derivative[:, :, 1]
force_total = force_local + force_g

error_fixed = np.abs(force_g - force_quadrature).max()
error_total = np.abs(force_total - force_band).max()
error_k_part = np.abs(force_full - force_g).max()
error_matrix = np.abs(force_matrix - force_g).max()
sum_total = force_total.sum(axis=0)
change_no_k = np.abs(force_no_k - force_g).max()
change_relaxed = np.abs(force_relaxed_nonlocal - force_g).max()


def show(label, vector, unit, digits=6):
    print(label + ": " + " ".join(f"{x:.{digits}f}" for x in vector) + " " + unit)


def show_complex(label, z, unit):
    print(f"{label}: {z.real:.6f} {z.imag:+.6f} i {unit}")


print(f"cell edge: {CELL:.1f} bohr; kinetic cutoff: {CUTOFF:.1f} Ha")
for a, name in enumerate("AB"):
    show(f"position of {name}", POSITIONS[a], "bohr", 1)
    print(f"{name}: local depth U {LOCAL_DEPTH[a]:.1f} Ha; A_0, A_1: "
          f"{NONLOCAL_AMPLITUDE[a, 0]:.1f}, {NONLOCAL_AMPLITUDE[a, 1]:.1f} Ha")
    show(f"{name}: strengths D_s, D_p", strengths(a)[:2], "1/Ha")
for i in (0, 1):
    show(f"k point {i+1} (weight {K_WEIGHTS[i]:.1f})", K_FRACTIONS[i], "x 2 pi/a", 2)
    print(f"k point {i+1}: {basis_sizes[i]} plane waves, gap above band 2: {gaps[i]:.4f} Ha")
print(f"occupation of each of {BANDS} bands: {OCCUPATION:.0f}")
print("Detail: atom B, s projector, band 1, k point 1, x direction")
p0, dp0, dg0, kx = example
print(f"k_x: {kx:.6f} 1/bohr")
show_complex("P", p0, "Ha")
show_complex("dP/dx with i(k+G)", dp0, "Ha/bohr")
show_complex("same sum with iG only", dg0, "Ha/bohr")
show_complex("P* dP/dx with i(k+G)", p0.conjugate() * dp0, "Ha^2/bohr")
show_complex("P* times iG sum", p0.conjugate() * dg0, "Ha^2/bohr")
print(f"|P|^2: {abs(p0)**2:.6f} Ha^2; k_x |P|^2: {kx * abs(p0)**2:.6f} Ha^2/bohr")
print(f"nonlocal energy E_NL: {energy_nonlocal:.6f} Ha per cell")
to_ev = HARTREE_EV / BOHR_ANGSTROM
for a, name in enumerate("AB"):
    show(f"{name}: KB force, G-only formula", force_g[a], "Ha/bohr")
    show(f"{name}: KB force", force_g[a] * to_ev, "eV/angstrom", 4)
    show(f"{name}: KB force, real-space difference", force_quadrature[a], "Ha/bohr")
    show(f"{name}: local force", force_local[a], "Ha/bohr")
    show(f"{name}: local + KB force", force_total[a], "Ha/bohr")
    show(f"{name}: minus band-energy derivative", force_band[a], "Ha/bohr")
    show(f"{name}: minus relaxed E_NL derivative", force_relaxed_nonlocal[a], "Ha/bohr")
    show(f"{name}: k removed from form factor", force_no_k[a], "Ha/bohr")
show("sum of KB forces over atoms", force_g.sum(axis=0), "Ha/bohr")
print(f"largest sum of total forces: {np.abs(sum_total).max():.1e} Ha/bohr")
print(f"largest error of P against quadrature: {error_projection:.1e} Ha")
print(f"largest error of dP/dR with i(k+G): {error_derivative:.1e} Ha/bohr")
print(f"largest error of dP/dR with iG only: {miss_without_k:.4f} Ha/bohr")
print(f"largest error of image phase rule: {error_image:.1e} Ha")
print(f"largest k part left in force: {error_k_part:.1e} Ha/bohr")
print(f"largest KB force error, real-space difference: {error_fixed:.1e} Ha/bohr")
print(f"largest total force error, band energy: {error_total:.1e} Ha/bohr")
print(f"largest difference, matrix form: {error_matrix:.1e} Ha/bohr")

assert min(gaps) > 0.01
assert error_projection < 1e-8
assert error_image < 1e-8
assert error_derivative < 1e-7
assert miss_without_k > 1e-2
assert error_k_part < 1e-11
assert error_matrix < 1e-11
assert error_fixed < 1e-7
assert error_total < 1e-7
assert np.abs(sum_total).max() < 1e-10
assert np.abs(force_g).max() > 1e-3
assert change_no_k > 1e-5
assert change_relaxed > 1e-4
print("ALL CHECKS PASSED")
```

Printed output:

```
cell edge: 7.0 bohr; kinetic cutoff: 5.0 Ha
position of A: 0.5 0.7 0.4 bohr
A: local depth U 4.0 Ha; A_0, A_1: 1.0, 0.8 Ha
A: strengths D_s, D_p: 1.837117 3.444595 1/Ha
position of B: 2.3 1.9 1.6 bohr
B: local depth U 3.0 Ha; A_0, A_1: -0.5, 0.5 Ha
B: strengths D_s, D_p: -3.674235 5.511352 1/Ha
k point 1 (weight 0.5): 0.25 0.10 -0.15 x 2 pi/a
k point 1: 187 plane waves, gap above band 2: 0.7440 Ha
k point 2 (weight 0.5): -0.30 0.20 0.40 x 2 pi/a
k point 2: 181 plane waves, gap above band 2: 0.7297 Ha
occupation of each of 2 bands: 2
Detail: atom B, s projector, band 1, k point 1, x direction
k_x: 0.224399 1/bohr
P: -0.233785 -0.091143 i Ha
dP/dx with i(k+G): 0.042522 +0.016776 i Ha/bohr
same sum with iG only: 0.022070 +0.069237 i Ha/bohr
P* dP/dx with i(k+G): -0.011470 -0.000046 i Ha^2/bohr
P* times iG sum: -0.011470 -0.014175 i Ha^2/bohr
|P|^2: 0.062962 Ha^2; k_x |P|^2: 0.014129 Ha^2/bohr
nonlocal energy E_NL: 0.646791 Ha per cell
A: KB force, G-only formula: -0.224936 -0.151384 -0.150530 Ha/bohr
A: KB force: -11.5667 -7.7845 -7.7405 eV/angstrom
A: KB force, real-space difference: -0.224936 -0.151384 -0.150530 Ha/bohr
A: local force: 1.160794 0.778717 0.775239 Ha/bohr
A: local + KB force: 0.935858 0.627333 0.624709 Ha/bohr
A: minus band-energy derivative: 0.935858 0.627333 0.624709 Ha/bohr
A: minus relaxed E_NL derivative: -0.191032 -0.127007 -0.127500 Ha/bohr
A: k removed from form factor: -0.219189 -0.147624 -0.146933 Ha/bohr
B: KB force, G-only formula: -0.064678 -0.043770 -0.043208 Ha/bohr
B: KB force: -3.3259 -2.2507 -2.2218 eV/angstrom
B: KB force, real-space difference: -0.064678 -0.043770 -0.043208 Ha/bohr
B: local force: -0.871180 -0.583564 -0.581501 Ha/bohr
B: local + KB force: -0.935858 -0.627333 -0.624709 Ha/bohr
B: minus band-energy derivative: -0.935858 -0.627333 -0.624709 Ha/bohr
B: minus relaxed E_NL derivative: 0.191032 0.127007 0.127500 Ha/bohr
B: k removed from form factor: -0.059654 -0.040253 -0.039802 Ha/bohr
sum of KB forces over atoms: -0.289614 -0.195153 -0.193737 Ha/bohr
largest sum of total forces: 5.6e-16 Ha/bohr
largest error of P against quadrature: 2.9e-15 Ha
largest error of dP/dR with i(k+G): 3.9e-11 Ha/bohr
largest error of dP/dR with iG only: 0.1770 Ha/bohr
largest error of image phase rule: 2.9e-15 Ha
largest k part left in force: 1.4e-16 Ha/bohr
largest KB force error, real-space difference: 1.4e-10 Ha/bohr
largest total force error, band energy: 6.4e-11 Ha/bohr
largest difference, matrix form: 2.2e-16 Ha/bohr
ALL CHECKS PASSED
```
